**Rashba splitting of a bound electron with zero average force**

The program computes the Rashba coefficient $\alpha$, defined by $H_R=\alpha(k_y\sigma_x-k_x\sigma_y)$, for an asymmetric well in the eight-band Kane model. Here $E_c$, $E_v$ and $E_s$ are the conduction, upper valence and split-off edges, $E$ is the bound level and $E_P$ is the Kane energy. The formula under test averages the slope of $1/(E-E_v)-1/(E-E_s)$ over the conduction density and divides by the full norm. The program asserts that the total average force vanishes within grid error, and that the formula agrees with direct eight-band diagonalization for three valence profiles. It also asserts the spin-orbit projector, the approach to the leading-order formula and the scaling of the remainder for parallel edges. The output gives $\alpha=0.0224$ eV Å for opposite valence steps, $0.0165$ eV Å without valence steps and $-0.0028$ eV Å for parallel edges. The closing lines size neglected effects, of which the linear Dresselhaus term, about $0.015$ eV Å for a rough input constant, is the largest correction to the splitting.

## Check in Python

```python
# RESULT UNDER TEST: a bound electron in an asymmetric well has zero average
# total force but a nonzero Rashba coefficient
#   alpha = (P^2/3) * integral |psi|^2 d/dz[1/(E-Ev) - 1/(E-Es)] dz / norm,
# in H_R = alpha*(ky*sigma_x - kx*sigma_y).
# Ec, Ev, Es: conduction, upper valence and split-off band edges; E: level;
# P^2 = EP*hbar^2/(2*m0), EP: Kane energy; psi: conduction envelope;
# norm: conduction plus valence weight. Internal units: eV and angstrom.
# Barriers raise Ec by step_c and lower Ev, Es by step_v, step_s.
import numpy as np
import scipy.constants as sc
import scipy.sparse as sp
from scipy.linalg import eigh_tridiagonal
from scipy.sparse.linalg import eigsh

HB = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e20      # hbar^2/(2 m0), eV A^2
MVCM = 0.01                                    # 1 MV/cm in V/angstrom
WELL = dict(width=100.0, sheet=100.0, box=200.0, field=0.1 * MVCM,
            gap=0.8, so=0.35, ep=20.0, step_c=0.5, step_v=0.2, step_s=0.15)


def profile(p, h, extra=0.0):
    n = int(round(p["box"] / h))
    z = h * np.arange(-n, n + 1)
    zm = 0.5 * (z[1:] + z[:-1])
    phi = p["field"] * np.clip(z, -p["sheet"], p["sheet"]) + extra
    phim = 0.5 * (phi[1:] + phi[:-1])
    barrier = 0.5 * (1 + np.sign(np.abs(z) - p["width"] / 2))
    barrier_m = 0.5 * (1 + np.sign(np.abs(zm) - p["width"] / 2))
    ec = phi + p["step_c"] * barrier
    ev = phim - p["gap"] - p["step_v"] * barrier_m
    es = phim - p["gap"] - p["so"] - p["step_s"] * barrier_m
    return z, zm, phi, ec, ev, es


def solve(p, h, extra=0.0):
    """Energy-dependent one-band problem, its forces and Rashba coefficient."""
    z, zm, phi, ec, ev, es = profile(p, h, extra)
    energy = 0.1 * p["step_c"]
    for _ in range(60):
        gv, gs = 1 / (energy - ev), 1 / (energy - es)
        invm = 1 + p["ep"] / 3 * (2 * gv + gs)
        t = HB * invm / h**2
        val, vec = eigh_tridiagonal(ec[1:-1] + t[1:] + t[:-1], -t[1:-1],
                                    select="i", select_range=(0, 0))
        change = abs(val[0] - energy)
        energy = val[0]
        if change < 1e-11:
            break
    assert change < 1e-9 and energy > max(ev.max(), es.max())
    gv, gs = 1 / (energy - ev), 1 / (energy - es)
    invm = 1 + p["ep"] / 3 * (2 * gv + gs)
    psi = np.concatenate(([0.0], vec[:, 0], [0.0]))
    psi /= np.sqrt(h * np.sum(psi**2))
    rho = psi**2
    rhom = 0.5 * (rho[1:] + rho[:-1])
    dpsi = np.diff(psi) / h
    slope = np.diff(phi) / h
    c = p["ep"] * HB / 3                         # P^2/3
    weight_v = c * h * np.sum(dpsi**2 * (2 * gv**2 + gs**2))
    norm = 1 + weight_v
    field_c = h * np.sum(rhom * slope) / norm
    alpha_field = c * h * np.sum(rhom * slope * (gv**2 - gs**2)) / norm
    force_v = c * h * np.sum(dpsi**2 * slope * (2 * gv**2 + gs**2)) / norm
    current = dpsi * invm                        # continuous psi'/m
    mid = len(z) // 2
    shift = int(round(p["width"] / 2 / h))
    alpha_step, step_c, beta_barrier = [], 0.0, 0.0
    for sign in (-1, 1):
        i = mid + sign * shift
        uv = energy + p["gap"] - phi[i]
        us = uv + p["so"]
        uvb, usb = uv + p["step_v"], us + p["step_s"]
        jump = (1 / uvb - 1 / usb) - (1 / uv - 1 / us)
        alpha_step.append(sign * c * jump * rho[i] / norm)
        beta_barrier += sign * c * (1 / uvb - 1 / usb) * rho[i] / norm
        step_c += sign * p["step_c"] * rho[i] / norm
        m_well = 1 / (1 + p["ep"] / 3 * (2 / uv + 1 / us))
        m_barrier = 1 / (1 + p["ep"] / 3 * (2 / uvb + 1 / usb))
        j0 = 0.5 * (1.5 * current[i] - 0.5 * current[i + 1]
                    + 1.5 * current[i - 1] - 0.5 * current[i - 2])
        force_v -= sign * HB * (m_barrier - m_well) * j0**2 / norm
    uv, us = energy + p["gap"], energy + p["gap"] + p["so"]
    leading = c * field_c * ((1 + p["step_v"] / p["step_c"]) / uv**2
                            - (1 + p["step_s"] / p["step_c"]) / us**2)
    return dict(E=energy, alpha=alpha_field + sum(alpha_step),
                alpha_field=alpha_field, alpha_step=alpha_step,
                field_c=field_c, step_c=step_c, force_v=force_v,
                weight_v=weight_v / norm, leading=leading, rho=rho,
                kz2=h * np.sum(dpsi**2), beta_barrier=beta_barrier,
                mass=1 / (1 + p["ep"] / 3 * (2 / uv + 1 / us)),
                rho_left=rho[mid - shift], rho_right=rho[mid + shift],
                margin_v=energy - ev.max(),
                margin_c=min(ec[0], ec[-1]) - energy)


# Spin-orbit algebra in the basis (X, Y, Z) times spin.
SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LEVI = np.zeros((3, 3, 3))
for a, b, d in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LEVI[a, b, d], LEVI[a, d, b] = 1, -1
LS = sum(np.kron(-1j * LEVI[a], SIG[a]) for a in range(3))
PROJ = (np.eye(6) - LS) / 3                      # split-off projector
blocks = np.block([[SIG[a] @ SIG[b] / 3 for b in range(3)] for a in range(3)])
assert np.allclose(PROJ, blocks) and np.allclose(PROJ @ PROJ, PROJ)


def eight_band(p, h, k, guess):
    """Signed Rashba coefficient from diagonalization at kx = k."""
    z, zm, phi, ec, ev, es = profile(p, h)
    n = len(z) - 2
    D = sp.diags([1 / h, -1 / h], [0, -1], shape=(n + 1, n))
    A = sp.diags([0.5, 0.5], [0, -1], shape=(n + 1, n))
    orbital_x = np.kron(np.array([[1], [0], [0]]), np.eye(2))
    orbital_z = np.kron(np.array([[0], [0], [1]]), np.eye(2))
    P = np.sqrt(p["ep"] * HB)
    Hvc = P * (sp.kron(-1j * D, orbital_z) + k * sp.kron(A, orbital_x))
    Hc = sp.kron(sp.diags(ec[1:-1]) + HB * (D.T @ D + k**2 * sp.eye(n)),
                 np.eye(2))
    Hv = (sp.kron(sp.diags(ev), np.eye(6) - PROJ)
          + sp.kron(sp.diags(es), PROJ))
    H = sp.bmat([[Hc, Hvc.conj().T], [Hvc, Hv]], format="csc")
    start = np.random.default_rng(1).normal(size=H.shape[0]).astype(complex)
    val, vec = eigsh(H, k=4, sigma=guess - 0.001, v0=start, tol=1e-12)
    order = np.argsort(np.abs(val - guess))
    val, vec = val[order], vec[:, order]
    sy = []
    for q in range(2):
        spinor = vec[:2 * n, q].reshape(n, 2)
        sy.append(2 * np.sum(np.imag(spinor[:, 0].conj() * spinor[:, 1])))
    assert sy[0] * sy[1] < 0
    plus, minus = (0, 1) if sy[0] > 0 else (1, 0)
    return (val[minus] - val[plus]) / (2 * k), val[:2].mean(), val[2:].mean()


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


main = solve(WELL, 0.25)
coarse = solve(WELL, 0.5)
residual = main["field_c"] + main["step_c"] + main["force_v"]
# Tolerance covers second-order grid error at the interfaces.
assert abs(residual) < 1e-3 * main["field_c"]

show("well width", WELL["width"], "angstrom")
show("sheet distance from centre", WELL["sheet"], "angstrom")
show("field between sheets", WELL["field"] / MVCM, "MV/cm")
show("well gap", WELL["gap"], "eV")
show("well spin-orbit gap", WELL["so"], "eV")
show("Kane energy", WELL["ep"], "eV")
print("barrier steps c, v, s:", WELL["step_c"], WELL["step_v"],
      WELL["step_s"], "eV")
show("level E from well-centre Ec", main["E"], "eV")
show("mass at level, well centre", main["mass"], "m0")
show("valence weight of state", main["weight_v"])
show("density at left interface", main["rho_left"], "1/angstrom")
show("density at right interface", main["rho_right"], "1/angstrom")
show("mean slope/e: field on c part", main["field_c"] / MVCM, "MV/cm")
show("mean slope/e: c steps", main["step_c"] / MVCM, "MV/cm")
show("mean slope/e: v and s parts", main["force_v"] / MVCM, "MV/cm")
show("mean slope/e: total", residual / MVCM, "MV/cm", 2)
show("alpha: electrostatic part", main["alpha_field"], "eV angstrom")
show("alpha: left interface", main["alpha_step"][0], "eV angstrom")
show("alpha: right interface", main["alpha_step"][1], "eV angstrom")
show("alpha: total", main["alpha"], "eV angstrom")
show("alpha: total converted", main["alpha"] / 10, "eV nm")
show("alpha: leading formula", main["leading"], "eV angstrom")
show("alpha grid shift 0.5 to 0.25 A", main["alpha"] - coarse["alpha"],
     "eV angstrom", 2)

# Same conduction edge, three different valence profiles.
PARALLEL = dict(step_v=-WELL["step_c"], step_s=-WELL["step_c"])
profiles = (("opposite steps", {}), ("no valence steps",
            dict(step_v=0.0, step_s=0.0)), ("parallel edges", PARALLEL))
k_test = 0.001
show("test wave number", k_test, "1/angstrom")
for name, changes in profiles:
    p = dict(WELL, **changes)
    r = solve(p, 0.5)
    a8, e8, e_next = eight_band(p, 0.5, k_test, r["E"])
    # Allow for cubic terms in k and second-order grid error.
    scale = abs(r["alpha_field"])
    assert abs(a8 - r["alpha"]) < 3e-3 * scale
    assert abs(e8 - r["E"]) < 3e-4
    print(f"{name}: alpha formula {r['alpha']:.6f},"
          f" 8-band {a8:.6f} eV angstrom")
    if not changes:
        subband_gap = e_next - e8
        a8_coarse = eight_band(p, 1.0, k_test, r["E"])[0]
        show("8-band alpha grid shift 1 to 0.5 A", a8 - a8_coarse,
             "eV angstrom", 2)

# Weak-potential limit at fixed gap and fixed shape of the bound state.
ratios, lead_errors = [], []
for s in (1.0, 1 / 16, 1 / 64, 1 / 256):
    p = dict(WELL)
    for key in ("width", "sheet", "box"):
        p[key] /= np.sqrt(s)
    for key in ("step_c", "step_v", "step_s"):
        p[key] *= s
    p["field"] *= s**1.5
    h = 0.125 / np.sqrt(s)
    normal = solve(p, h)
    rigid = solve(dict(p, step_v=-p["step_c"], step_s=-p["step_c"]), h)
    ratios.append(rigid["alpha"] / normal["alpha"])
    lead_errors.append(normal["alpha"] / normal["leading"] - 1)
    print(f"scale {s:.6f}: parallel/opposite {ratios[-1]:.6f},"
          f" full/leading {1 + lead_errors[-1]:.6f}")
# Allow for next-order terms and for grid error in the smallest ratio.
assert 3.5 < ratios[2] / ratios[3] < 4.5
assert abs(lead_errors[3]) < 0.02
assert abs(lead_errors[3]) < abs(lead_errors[2])

# Sizes of neglected effects; rough inputs are chosen here.
density_cm2, eps_r, mobility, gamma = 2e11, 13.0, 1e5, 30.0
density = density_cm2 * 1e-16
coulomb = sc.e / (sc.epsilon_0 * eps_r) * 1e10   # V angstrom
kf = np.sqrt(2 * np.pi * density)
z, zm = profile(WELL, 0.5)[:2]
hartree = coarse
for _ in range(10):
    old_alpha = hartree["alpha"]
    rho = hartree["rho"]
    enclosed = np.cumsum(0.5 * rho)[:-1]
    slope_h = -coulomb * density * (enclosed - 0.5)
    slope_h *= np.abs(zm) < WELL["sheet"]
    extra = np.concatenate(([0.0], np.cumsum(0.5 * slope_h)))
    extra -= extra[len(extra) // 2]
    hartree = solve(WELL, 0.5, extra)
assert abs(hartree["alpha"] - old_alpha) < 1e-5 * abs(old_alpha)
gap_drop = 0.06
warm = solve(dict(WELL, gap=WELL["gap"] - gap_drop), 0.25)
broadening = sc.hbar / (main["mass"] * sc.m_e * mobility * 1e-4)

show("relative permittivity, rough", eps_r)
show("charge per sheet", WELL["field"] / coulomb * 1e16, "cm^-2", 3)
show("electron density in well", density_cm2, "cm^-2")
show("Fermi wave number", kf, "1/angstrom", 4)
show("Rashba splitting at Fermi k, linear in k", 2 * main["alpha"] * kf, "eV", 3)
show("Fermi energy, well-centre mass", HB * kf**2 / main["mass"], "eV", 3)
show("second subband above first", subband_gap, "eV", 4)
show("alpha with electron charge", hartree["alpha"], "eV angstrom", 4)
show("Dresselhaus constant, rough", gamma, "eV angstrom^3")
show("linear Dresselhaus coefficient", gamma * main["kz2"],
     "eV angstrom", 3)
show("alpha shift, barrier EP -10%, fixed psi, P*kz ordering only", -0.1 * main["beta_barrier"],
     "eV angstrom", 2)
show("gap drop at 300 K, rough", gap_drop, "eV")
show("alpha with 300 K gap", warm["alpha"], "eV angstrom", 4)
show("thermal energy at 4 K", sc.k * 4 / sc.e, "eV", 3)
show("thermal energy at 300 K", sc.k * 300 / sc.e, "eV", 3)
show("mobility, rough", mobility, "cm2/Vs")
show("hbar/transport time, well-centre mass", broadening, "eV", 3)
show("energy drop between sheets", 2 * WELL["field"] * WELL["sheet"], "eV")
show("level above highest valence edge", main["margin_v"], "eV", 4)
show("level below outer barrier", main["margin_c"], "eV", 4)
print("tests ok")
```

Running it gives:

```
well width: 100 angstrom
sheet distance from centre: 100 angstrom
field between sheets: 0.1 MV/cm
well gap: 0.8 eV
well spin-orbit gap: 0.35 eV
Kane energy: 20 eV
barrier steps c, v, s: 0.5 0.2 0.15 eV
level E from well-centre Ec: 0.046468 eV
mass at level, well centre: 0.044795 m0
valence weight of state: 0.038497
density at left interface: 0.003231 1/angstrom
density at right interface: 0.00091661 1/angstrom
mean slope/e: field on c part: 0.096149 MV/cm
mean slope/e: c steps: -0.11126 MV/cm
mean slope/e: v and s parts: 0.015121 MV/cm
mean slope/e: total: 6.3e-06 MV/cm
alpha: electrostatic part: 0.016482 eV angstrom
alpha: left interface: 0.0092554 eV angstrom
alpha: right interface: -0.003382 eV angstrom
alpha: total: 0.022355 eV angstrom
alpha: total converted: 0.0022355 eV nm
alpha: leading formula: 0.02554 eV angstrom
alpha grid shift 0.5 to 0.25 A: 1.4e-06 eV angstrom
test wave number: 0.001 1/angstrom
opposite steps: alpha formula 0.022354, 8-band 0.022348 eV angstrom
8-band alpha grid shift 1 to 0.5 A: 5.8e-06 eV angstrom
no valence steps: alpha formula 0.016537, 8-band 0.016531 eV angstrom
parallel edges: alpha formula -0.002832, 8-band -0.002832 eV angstrom
scale 1.000000: parallel/opposite -0.126867, full/leading 0.875303
scale 0.062500: parallel/opposite -0.006421, full/leading 0.990036
scale 0.015625: parallel/opposite -0.001565, full/leading 0.997470
scale 0.003906: parallel/opposite -0.000383, full/leading 0.999362
relative permittivity, rough: 13
charge per sheet: 7.18e+11 cm^-2
electron density in well: 2e+11 cm^-2
Fermi wave number: 0.01121 1/angstrom
Rashba splitting at Fermi k, linear in k: 0.000501 eV
Fermi energy, well-centre mass: 0.0107 eV
second subband above first: 0.1345 eV
alpha with electron charge: 0.02222 eV angstrom
Dresselhaus constant, rough: 30 eV angstrom^3
linear Dresselhaus coefficient: 0.0153 eV angstrom
alpha shift, barrier EP -10%, fixed psi, P*kz ordering only: 0.001 eV angstrom
gap drop at 300 K, rough: 0.06 eV
alpha with 300 K gap: 0.02631 eV angstrom
thermal energy at 4 K: 0.000345 eV
thermal energy at 300 K: 0.0259 eV
mobility, rough: 1e+05 cm2/Vs
hbar/transport time, well-centre mass: 0.000258 eV
energy drop between sheets: 0.2 eV
level above highest valence edge: 0.7966 eV
level below outer barrier: 0.3535 eV
tests ok
```
